# Random-mixing instability of a quaternary semiconductor alloy and its limits

## Second half: correlations, real edges and strain

### Symbols and results carried over

The alloy is $A_xB_{1-x}C_yD_{1-y}$, with four cation-anion bonds per pair. The exchange energy per pair is $\Delta=G_{AC}+G_{BD}-G_{AD}-G_{BC}$, where $G_{ij}$ is the free energy of binary $ij$ per pair. The entropy function is $s(x)=x\ln x+(1-x)\ln(1-x)$.

With random mixing and ideal edges, the curvatures at $x=y=\tfrac12$ are $4kT\pm\Delta$. The centre is unstable if and only if $|\Delta|>4kT$. Beyond threshold the phases for $\Delta<0$ have $x=y=(1\pm m)/2$, with $m=\tanh(|\Delta|m/4kT)$. The following entries remove the assumptions one at a time.

### Neighbours that are not random

The bond energies that drive separation also correlate neighbouring atoms in the mixed alloy. To see the effect, let $\sigma=+1$ for $A$ and $-1$ for $B$, and let $\tau=+1$ for $C$ and $-1$ for $D$. Any function of two such variables is a constant, plus terms linear in $\sigma$ and $\tau$, plus $J\sigma\tau$. For the bond energy $G_{ij}/4$,

$$
J=\frac14\left[\frac{G_{AC}+G_{BD}-G_{AD}-G_{BC}}{4}\right]=\frac{\Delta}{16}. \tag{11}
$$

The inner factor $\tfrac14$ converts pairs to bonds, and the outer one averages over the four combinations of signs. The linear terms add up to multiples of the fixed atom numbers, so they do not affect separation.

Take $\Delta<0$ and define $K=|\Delta|/16kT$. A bond then has the statistical weight $e^{K\sigma\tau}$. As a check, random mixing replaces the four neighbours of a site by their mean $m$, which gives $m=\tanh(4Km)=\tanh(|\Delta|m/4kT)$, as before.

Because $\sigma\tau=\pm1$, the bond weight can be written

$$
e^{K\sigma\tau}=\cosh K\,(1+t\sigma\tau),\qquad t=\tanh K .
$$

Now replace the crystal by a tree: each site keeps four neighbours, but bonds form no closed loops. Summing over a site between two others gives

$$
\sum_{\tau=\pm1}(1+t\sigma\tau)(1+t\tau\sigma')=2(1+t^2\sigma\sigma'),
$$

since terms odd in $\tau$ cancel. Each further bond supplies another factor $t$, and side branches sum to constants. In the mixed state at the centre, the correlation between sites $n$ bonds apart is therefore $t^n$. There are $4\cdot3^{n-1}$ such sites: four first steps, then three forward choices at each later step. The summed correlation, which measures the response of composition to a uniform change of chemical potential, is

$$
\chi=1+\sum_{n\ge1}4\cdot3^{n-1}t^n
=1+\frac{4t}{1-3t}=\frac{1+t}{1-3t}. \tag{12}
$$

It diverges at $t=\tfrac13$. Since $\mathrm{artanh}(\tfrac13)=\tfrac12\ln2$, the threshold is

$$
|\Delta|=16kT\cdot\tfrac12\ln2=8kT\ln2\simeq5.545\,kT. \tag{13}
$$

This is the quasi-chemical estimate. The factor 4 is thus a property of random mixing and not of the bond energies alone.

### The same threshold from a free energy

The response can be checked by a separate calculation. On a tree, the probability of a configuration is a product of bond probabilities divided by site probabilities. A site belongs to four bonds, so its probability has been counted three times too often. The free energy per pair is therefore

$$
F=\sum_{ij}p_{ij}G_{ij}+kT\Big[4\sum_{ij}p_{ij}\ln p_{ij}-3s(x)-3s(y)\Big], \tag{14}
$$

where $p_{ij}$ is the probability that a bond is of type $ij$. If the $p_{ij}$ are products of site probabilities, the bracket reduces to $s(x)+s(y)$ and random mixing returns.

Along $x=y=(1+m)/2$, let $c$ be the mean of $\sigma\tau$. Then

$$
p_{AC}=\frac{1+2m+c}{4},\quad p_{BD}=\frac{1-2m+c}{4},\quad
p_{AD}=p_{BC}=\frac{1-c}{4}.
$$

For $a=(1+c)/4$ and $b=m/2$, expansion gives

$$
(a+b)\ln(a+b)+(a-b)\ln(a-b)=2a\ln a+\frac{b^2}{a}+\dots
$$

Here $b^2/a=m^2/(1+c)$. The site terms satisfy $s(x)+s(y)=-2\ln2+m^2+\dots$. At fixed $c$, the bond energy has no term in $m^2$, and its linear term cancels between the two regions. Hence

$$
\delta F=kTm^2\left[\frac{4}{1+c}-3\right]
=kTm^2\,\frac{1-3c}{1+c}. \tag{15}
$$

At $m=0$, minimizing (14) over $c$ requires $p_{AC}p_{BD}/(p_{AD}p_{BC})=e^{-\Delta/4kT}$. The left side is $[(1+c)/(1-c)]^2$ and the right side is $e^{4K}$, so $c=\tanh K=t$. The value of $c$ shifts at order $m^2$ when $m$ is not zero, but $F$ is stationary in $c$, so this affects only order $m^4$. Equation (15) is therefore $kTm^2/\chi$, in agreement with (12).

For small $K$, $(1-3t)/(1+t)\simeq1-4K=1-|\Delta|/4kT$. This is the random-mixing result to first order in the interaction. At the tree threshold $K$ is not small enough for that approximation. The mixed alloy has $c=t>0$, so it already contains more of the favourable bonds than a random one, and its energy is lower by $|\Delta|t/4$ per pair.

Solving the minimum condition of (14) numerically for the bond probabilities, then taking finite differences of $F$, put the threshold at $5.5452\,kT$, equal to (13) to the digits given.

### A test on the crystal with its loops

Real zincblende bonds do form closed loops, which the tree leaves out. The bond model was therefore simulated on a periodic zincblende crystal of 4096 pairs. Atoms could change species at the chemical potentials that favour neither phase. A separated alloy then appears as a crystal that stays in one of the two phases, with $|m|$ well above zero. Each run started from $m=1$, and averages were taken over 3000 sweeps after 1000 sweeps of warm-up.

At $|\Delta|=5kT$, the mean $|m|$ was 0.030, whereas random mixing predicts 0.710. This small value is a finite-size fluctuation: it is about 0.08 in a cell of 500 pairs and about 0.017 in a cell of 11000 pairs. At $|\Delta|=7kT$, it was 0.841, compared with 0.924. The first run lies above the random-mixing threshold, yet the initial separation disappeared. The second run remained separated. These two runs support a threshold between 5 and 7 $kT$ for the crystal, but they do not locate it more closely. The bond model is the Ising model on the diamond lattice, whose critical coupling $K\simeq0.370$ corresponds to $|\Delta|\simeq5.9\,kT$. The tree estimate (13) therefore lies somewhat below the crystal threshold.

### Edges that are not ideal

Suppose that mixing $A$ and $B$ costs $\Omega_Cx(1-x)$ on the edge with anion $C$, and $\Omega_Dx(1-x)$ on the edge with anion $D$. Define $\Omega_A$ and $\Omega_B$ likewise for anion mixing. Linear interpolation between opposite edges adds

$$
x(1-x)[y\Omega_C+(1-y)\Omega_D]+y(1-y)[x\Omega_A+(1-x)\Omega_B]
$$

to the random-mixing free energy. At the centre, the second $x$ derivative is $-2\Omega_c$, where $\Omega_c=(\Omega_C+\Omega_D)/2$. The second bracket contributes nothing to it, being linear in $x$. Similarly, the $y$ curvature changes by $-2\Omega_a$, with $\Omega_a=(\Omega_A+\Omega_B)/2$. The mixed derivatives contain factors $1-2x$ or $1-2y$ and vanish. The curvature matrix is

$$
\begin{pmatrix}4kT-2\Omega_c&\Delta\\ \Delta&4kT-2\Omega_a\end{pmatrix}.
$$

Its lower eigenvalue vanishes at

$$
4kT_s=\Omega_c+\Omega_a+\sqrt{(\Omega_c-\Omega_a)^2+\Delta^2}. \tag{16}
$$

For $\Omega_c=\Omega_a=0$ the original criterion returns. For $\Delta=0$, the result is $2kT_s=\max(\Omega_c,\Omega_a)$ when that maximum is positive, the threshold for a single regular-solution sublattice. Positive edge parameters raise the spinodal temperature.

### Regions that remain coherent

Regions of different composition generally have different natural lattice parameters. If they share continuous lattice planes, elastic energy opposes separation. Consider thin alternating layers stacked along $[100]$, held in the plane to the mean lattice parameter $a$.

Let $\varepsilon$ be the in-plane strain and $e$ the strain along the stacking direction. For a cubic crystal, the elastic energy density is

$$
\tfrac12C_{11}(2\varepsilon^2+e^2)+C_{12}(\varepsilon^2+2\varepsilon e).
$$

The layers are free to relax along $[100]$. Setting the derivative with respect to $e$ to zero gives $e=-2C_{12}\varepsilon/C_{11}$, and substitution gives

$$
M\varepsilon^2,\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}. \tag{17}
$$

Let $\eta_x=(\partial a/\partial x)/a$ and $\eta_y=(\partial a/\partial y)/a$ at the centre, with $a$ interpolated between the binaries as in the bond energy. Write $u=x-\tfrac12$ and $v=y-\tfrac12$ for the departures from the centre. To leading order, $\varepsilon^2=(\eta_xu+\eta_yv)^2$. With volume $v_0=a^3/4$ per pair, the curvature matrix gains $2v_0M\eta_i\eta_j$.

If $\eta_x=\eta_y=\eta$, as in the example below, every entry gains the same amount $S=2v_0M\eta^2$. For ideal edges the curvatures become

$$
4kT+\Delta+2S\quad\text{along }(1,1),\qquad
4kT-\Delta\quad\text{along }(1,-1). \tag{18}
$$

Along the second direction the natural lattice parameter of each region is unchanged to first order, so there is no strain energy at this order. With $\Delta>0$ this is the soft direction, and the $4kT$ threshold survives. With $\Delta<0$ only the strained direction can become unstable, because the curvature along the other is $4kT+|\Delta|$. The condition $2S>|\Delta|$ then removes the instability at all temperatures. These statements concern $[100]$ layers; other orientations can have a different stiffness.

### Worked example

The parameters are rough, round values in the regime of GaInAsSb grown by vapour-phase epitaxy near 800 K. The letters $A,B,C,D$ stand for Ga, In, As, Sb. The binary energies for $AC,AD,BC,BD$ are taken as $-0.80,-0.45,-0.60,-0.35$ eV, so

$$
\Delta=-0.80-0.35+0.45+0.60=-0.10\ \text{eV}.
$$

GaAs and InSb are favoured over GaSb and InAs. At 800 K, $kT=0.06894$ eV and the random-mixing threshold is $4kT=0.2758$ eV, or 26.6 kJ/mol. The ratio $|\Delta|/kT$ is 1.45. With ideal edges the smaller curvature is $0.2758-0.1000=0.1758$ eV, and the centre is stable. Its spinodal temperature is 290 K; the tree estimate lowers this to 209 K.

To show the separated phases, take $|\Delta|=6kT$, which here means 193 K, far below the growth temperature of 800 K. The equation $m=\tanh(|\Delta|m/4kT)$ gives $m=0.8586$, hence $x=y=0.929$ and $0.071$. The free-energy change is

$$
-\tfrac14|\Delta|m^2+2kT\left[s\!\left(\tfrac{1+m}{2}\right)+\ln2\right]
=-3.84\ \text{meV per pair}.
$$

A numerical search over mixtures of phases on a composition grid of spacing 0.01 gave $-3.837$ meV, against $-3.840$ meV from the formula.

For the edges, take $\Omega_C=0.13$, $\Omega_D=0.07$, $\Omega_A=0.18$ and $\Omega_B=0.12$ eV. The means are $\Omega_c=0.10$ and $\Omega_a=0.15$ eV. Equation (16) gives

$$
4kT_s=0.25+\sqrt{0.05^2+0.10^2}=0.362\ \text{eV},
$$

so $T_s=1050$ K at the centre. Because opposite edges differ, the centre is not the top of the gap. The spinodal reaches about 1120 K near $x=0.7$, $y=0.55$, and the centre can already lower its free energy by a finite separation below about 1080 K. At 800 K the lowest curvature at the centre is now $-0.086$ eV. The non-ideal edges reverse the verdict at growth temperature.

For strain, take lattice parameters $0.57,0.61,0.61,0.65$ nm in the same order. The mean is 0.61 nm and $v_0=0.05675$ nm$^3$. Both composition changes have

$$
\eta=\frac{(0.57+0.61)-(0.61+0.65)}{2\times0.61}=-0.0656 .
$$

With $C_{11}=90$ GPa and $C_{12}=45$ GPa, $M=90+45-45=90$ GPa. Then $S=2v_0M\eta^2=0.274$ eV. Since $2S>|\Delta|$, exchange alone cannot produce coherent separation into these layers.

With non-ideal edges and strain together, the curvature matrix without its $4kT$ diagonal is, in eV,

$$
\begin{pmatrix}-0.20+0.274&-0.10+0.274\\-0.10+0.274&-0.30+0.274\end{pmatrix}.
$$

Its lowest eigenvalue is $-0.157$ eV, giving a coherent spinodal at 456 K. At 800 K the lowest curvature is $0.2758-0.1570=0.119$ eV, and the centre is stable again. The off-diagonal entry has become positive, so the soft mode changes $x$ and $y$ in opposite directions. It points roughly towards GaSb and InAs, which have equal lattice parameters in this example, although the exchange energy favours the other pair. The direction is not exact because $\Omega_c$ and $\Omega_a$ differ.

At 300 K, $|\Delta|/kT=3.87$, so the ideal-edge model is just stable. The model with edges and coherency strain has a lowest curvature of $-0.054$ eV and is unstable. This is an equilibrium statement: it does not say that atoms in a finished layer can move far enough to separate.

### What the example says about a real layer

The input values are typical in rough size, but $\Delta$ is a small difference between larger binary energies. An error of 0.03 eV in one of them changes $\Delta$ by 30% of its assumed magnitude, and the ideal-edge spinodal temperature by the same fraction. The real uncertainty is larger: tabulated formation enthalpies give a $\Delta$ near $-0.01$ eV, and the delta-lattice-parameter model gives one near $-0.27$ eV. The coherent spinodal moves the opposite way to $|\Delta|$: 540 K for $\Delta=-0.07$ eV, 373 K for $-0.13$ eV and about 700 K for $-0.01$ eV. For $\Delta=+0.03$ eV it would exceed 800 K. A layer rich in Ga and Sb lies away from the centre treated here, and needs the curvatures at its own composition. The equality of the GaSb and InAs lattice parameters is a result of rounding; with 0.5653, 0.6096, 0.6058 and 0.6479 nm the coherent spinodal at the centre moves from 456 K to about 436 K.

The assumption of ideal edges has a large effect on the result. For these inputs, with random mixing and no coherency strain, dropping it moves the centre spinodal from 290 to 1050 K. Adding coherency strain for $[100]$ layers brings it to 456 K. All three values assume that the binary free energies and edge parameters do not change with temperature, and none of them includes short-range order. Surface reactions, surface segregation and limited diffusion also lie outside the model, so none of these temperatures is a prediction of when a growing layer will separate.

The criterion $|\Delta|>4kT$ can therefore be used to judge the exchange term within random mixing. A stability limit for a particular layer also needs the edge parameters, the strain state and an estimate of short-range order. The values used here are collected in the numerical output.

## Computed values

```
Binary energies AC, AD, BC, BD: -0.80 -0.45 -0.60 -0.35 eV
Exchange energy Delta per pair: -0.100 eV
Exchange energy per single bond: -0.0250 eV
Growth temperature: 800 K; temperature of use: 300 K
kT at growth: 0.06894 eV
Threshold 4kT at growth: 0.2758 eV
Same threshold: 26.61 kJ/mol
|Delta|/kT at growth: 1.451
|Delta|/kT at use: 3.868
Centre spinodal, ideal edges: 290.1 K
Spinodal at x=0.2, y=0.6: 227.4 K
Centre eigenvalues at growth: 0.1758 0.3758 eV
Demonstration ratio |Delta|/kT: 6.0
Demonstration temperature: 193.4 K
Random-mixing splitting m there: 0.8586
Phase compositions x=y: 0.9293 and 0.0707
Free-energy change on separation: -3.840 meV per pair
Convex-hull value of that change: -3.837 meV per pair
Tree threshold |Delta|/kT: 5.5452
Pair-free-energy threshold |Delta|/kT: 5.5452
Tree spinodal temperature: 209.3 K
Simulated mean |m| at 5kT: 0.030; random mixing: 0.710
Simulated mean |m| at 7kT: 0.841; random mixing: 0.924
Simulation size: 4096 pairs, 1000 warm-up and 3000 measured sweeps
Cation edge parameters with C, D: 0.13 0.07 eV; mean 0.100 eV
Anion edge parameters with A, B: 0.18 0.12 eV; mean 0.150 eV
Centre spinodal with non-ideal edges: 1049.6 K
Its lowest curvature at growth: -0.0860 eV
Lattice parameters AC, AD, BC, BD: 0.57 0.61 0.61 0.65 nm
Mean lattice parameter: 0.610 nm; volume per pair: 0.05675 nm^3
C11, C12, biaxial modulus M: 90 45 90.0 GPa
Relative lattice change per unit x, y: -0.0656 -0.0656
Strain term in each curvature: 0.2741 eV
Lowest non-entropic curvature, exchange+strain: 0.1000 eV
Lowest non-entropic curvature, exchange+edges+strain: -0.1570 eV
Coherent spinodal with edges (0 = none): 455.6 K
Its lowest curvature at growth: 0.1187 eV
Its lowest curvature at use: -0.0536 eV
```
